# Langevin capture of silane by silyl anions and cluster growth: test program

```python
"""Langevin capture of silane by a silyl anion.
Result under test: k = 2 pi sqrt(alpha e^2 / (4 pi eps0 mu)), about 1.3e-9 cm3/s,
with alpha the polarizability volume of SiH4 and mu the reduced mass.
The attraction is V(r) = -C4/r^4, C4 = alpha e^2/(8 pi eps0).
Lengths are in angstrom and energies in eV unless a name, comment or docstring says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from pyscf import gto, scf

# ---------- inputs ----------
alpha = 4.7                    # polarizability volume of silane, A^3
mass_si, mass_h = 28.085, 1.008  # atomic masses, u
temperature = 500.0            # gas temperature, K
pressure_torr = 0.2            # silane partial pressure
positive_ions = 1e10           # cm^-3, rough
k_recombination = 1e-7         # cm3/s, rough
contact = 4.0                  # anion-silane contact distance, A, rough
alpha_anion = 8.0              # assumed polarizability volume of SiH3-, A^3; low, HF gives about 12 and MP2 about 13.4
volume_per_si = 20.0           # assumed volume per Si atom in a cluster, A^3; value of crystalline Si, low for SiH2 units (about 32)
bond = 1.48                    # Si-H distance, A

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # e^2/(4 pi eps0), eV A
bohr = const.physical_constants['Bohr radius'][0] * 1e10
hartree = const.physical_constants['Hartree energy in eV'][0]
kT = const.k * temperature / const.e
C4 = alpha * coulomb / 2
mass_silane = mass_si + 4 * mass_h


def reduced_mass(n):
    """Reduced mass in kg of Si_n H_(2n+1)^- and SiH4."""
    m = n * mass_si + (2 * n + 1) * mass_h
    return m * mass_silane / (m + mass_silane) * const.atomic_mass


def langevin(n):
    """Derived capture coefficient, cm3/s."""
    e2 = const.e**2 / (4 * np.pi * const.epsilon_0)
    return 2 * np.pi * np.sqrt(alpha * 1e-30 * e2 / reduced_mass(n)) * 1e6


def thermal_rate(potential, temp, n=1, r_min=1.0):
    """Maxwell average of v*sigma; the barrier is searched on a radial grid."""
    kt = const.k * temp / const.e
    r = np.geomspace(r_min, 120.0, 3000)
    u = np.linspace(0.01, 6.0, 800)            # speed / sqrt(2kT/mu)
    energy = kt * u**2
    b2 = np.min(r**2 * (1 - potential(r) / energy[:, None]), axis=1)
    speed = u * np.sqrt(2 * const.k * temp / reduced_mass(n)) * 100   # cm/s
    weight = 4 / np.sqrt(np.pi) * u**2 * np.exp(-u**2)
    return trapezoid(weight * speed * np.pi * b2 * 1e-16, u)


def pure(r):
    return -C4 / r**4


k_L = langevin(1)
assert abs(k_L - 1.3e-9) < 0.05e-9

# ---------- critical impact parameter from integrated trajectories ----------
r_c = (C4 / kT)**0.25
b_formula = np.sqrt(2) * r_c


def is_captured(b):
    """Motion with unit mass at energy kT; True if the pair reaches 1.5 A."""
    def motion(t, s):
        r2 = s[0]**2 + s[1]**2
        f = -4 * C4 / r2**3
        return [s[2], s[3], f * s[0], f * s[1]]

    def inner(t, s):
        return np.hypot(s[0], s[1]) - 1.5

    def outer(t, s):
        return np.hypot(s[0], s[1]) - 70.0
    inner.terminal = outer.terminal = True
    path = solve_ivp(motion, (0, 5000), [60.0, b, -np.sqrt(2 * kT), 0.0],
                     method='DOP853', rtol=1e-9, atol=1e-10,
                     events=[inner, outer])
    assert path.status == 1
    return len(path.t_events[0]) > 0


low, high = 0.5 * b_formula, 1.5 * b_formula
assert is_captured(low) and not is_captured(high)
for _ in range(15):
    middle = (low + high) / 2
    if is_captured(middle):
        low = middle
    else:
        high = middle
b_trajectory = (low + high) / 2
assert abs(b_trajectory / b_formula - 1) < 1e-3

# ---------- temperature independence and mass dependence ----------
temps = (300.0, 500.0, 1000.0)
k_numeric = [thermal_rate(pure, t) for t in temps]
for value in k_numeric:
    assert abs(value / k_L - 1) < 1e-3
k6_numeric = thermal_rate(pure, temperature, n=6)
assert abs(k6_numeric / langevin(6) - 1) < 1e-3

# ---------- Hartree-Fock silane in a field and beside a charge -e ----------
h_dirs = np.array([[1, 1, 1], [-1, -1, 1], [-1, 1, -1], [1, -1, -1]]) / np.sqrt(3)
atoms = [['Si', (0.0, 0.0, 0.0)]] + [['H', tuple(bond * d)] for d in h_dirs]
mol = gto.M(atom=atoms, basis='aug-cc-pvdz', unit='Angstrom', verbose=0)
free = scf.RHF(mol)
free.conv_tol = 1e-11
energy_free = free.kernel()
assert free.converged
core_free = free.get_hcore()
density_free = free.make_rdm1()


def energy_shift(extra, nuclear):
    """Energy change in hartree caused by an added one-electron operator."""
    mf = scf.RHF(mol)
    mf._eri = free._eri
    mf.conv_tol = 1e-11
    mf.get_hcore = lambda *args: core_free + extra
    energy = mf.kernel(density_free)
    assert mf.converged
    return energy + nuclear - energy_free


field = 0.005
shift = energy_shift(field * mol.intor('int1e_r')[2], 0.0)
alpha_hf = -2 * shift / field**2               # atomic units


def charge_energies(distance):
    """Energies with -e on the H side, the face side and a cube axis (bohr)."""
    result = []
    for direction in (h_dirs[0], -h_dirs[0], np.array([0.0, 0.0, 1.0])):
        place = distance * direction
        with mol.with_rinv_origin(place):
            extra = mol.intor('int1e_rinv')
        gaps = np.linalg.norm(mol.atom_coords() - place, axis=1)
        result.append(energy_shift(extra, -np.sum(mol.atom_charges() / gaps)))
    return np.array(result)


# These weights average all angular terms through degree 5 exactly.
weights = np.array([0.3, 0.3, 0.4])
far = 30.0
alpha_from_charge = -2 * far**4 * (weights @ charge_energies(far))
assert abs(alpha_from_charge / alpha_hf - 1) < 0.03   # r^-6 terms remain
assert abs(alpha_hf * bohr**3 / alpha - 1) < 0.15     # no correlation in HF

near = r_c / bohr
near_energies = charge_energies(near)
near_mean = weights @ near_energies
C6_polar = (-near_mean * near**4 - alpha_hf / 2) * near**2 * hartree * bohr**6
best_ratio = near_energies.min() / near_mean
k_locked = k_L * np.sqrt(best_ratio)

# ---------- dispersion (Slater-Kirkwood, 8 valence electrons each) ----------
a1, a2 = alpha / bohr**3, alpha_anion / bohr**3
C6_disp = 1.5 * a1 * a2 / (np.sqrt(a1 / 8) + np.sqrt(a2 / 8)) * hartree * bohr**6
k_contact = thermal_rate(pure, temperature, r_min=contact)
k_disp = thermal_rate(lambda r: pure(r) - C6_disp / r**6, temperature,
                      r_min=contact)
k_all = thermal_rate(lambda r: pure(r) - (C6_disp + C6_polar) / r**6,
                     temperature, r_min=contact)

# ---------- rotation and quantum scale ----------
mu = reduced_mass(1)
mean_speed = np.sqrt(8 * const.k * temperature / (np.pi * mu))
inertia = 8 / 3 * mass_h * const.atomic_mass * (bond * 1e-10)**2
spin = np.sqrt(3 * const.k * temperature / inertia)
passage_time = r_c * 1e-10 / mean_speed
turn_angle = spin * passage_time
orbital_number = np.sqrt(2 * mu * kT * const.e) * b_formula * 1e-10 / const.hbar

# ---------- growth in the discharge ----------
silane = pressure_torr * const.torr / (const.k * temperature) * 1e-6   # cm^-3
frequency = k_L * silane
size_limit = 4 * np.pi / (3 * volume_per_si) * (r_c - contact / 2)**3
last = int(size_limit)
rates = np.array([langevin(n) * silane for n in range(1, last)])
growth_time = np.sum(1 / rates)
generator = np.diag(-rates) + np.diag(rates[:-1], 1)
passage = np.linalg.solve(-generator, np.ones(len(rates)))[0]
assert abs(passage / growth_time - 1) < 1e-10
loss = k_recombination * positive_ions
needed_probability = loss / frequency
k_heavy = k_L * np.sqrt(mu / (mass_silane * const.atomic_mass))
assert k_heavy < langevin(1000) < langevin(6) < k_L

# ---------- output ----------
print(f"silane polarizability volume: {alpha:.1f} A^3")
print(f"masses of SiH3- and SiH4: {mass_si+3*mass_h:.3f}, {mass_silane:.3f} u")
print(f"reduced mass: {mu/const.atomic_mass:.3f} u = {mu:.4e} kg")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV A")
print(f"C4: {C4:.2f} eV A^4")
print(f"Langevin coefficient: {k_L:.3e} cm3/s = {k_L*1e-6:.3e} m3/s")
for t, value in zip(temps, k_numeric):
    print(f"numerical Maxwell average at {t:.0f} K: {value:.4e} cm3/s")
print(f"gas temperature: {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"capture radius r_c at E = kT: {r_c:.3f} A")
print(f"critical b, formula: {b_formula:.4f} A")
print(f"critical b, trajectories: {b_trajectory:.4f} A")
print(f"cross-section at E = kT: {np.pi*b_formula**2:.1f} A^2")
print(f"HF/aug-cc-pVDZ polarizability, field: {alpha_hf*bohr**3:.3f} A^3")
print(f"same from charge at {far*bohr:.2f} A: {alpha_from_charge*bohr**3:.3f} A^3")
print(f"HF energy at r_c, H side: {near_energies[0]*hartree*1000:.2f} meV")
print(f"HF energy at r_c, face side: {near_energies[1]*hartree*1000:.2f} meV")
print(f"HF energy at r_c, cube axis: {near_energies[2]*hartree*1000:.2f} meV")
print(f"HF energy at r_c, weighted mean of these three: {near_mean*hartree*1000:.2f} meV")
print(f"best orientation / mean energy: {best_ratio:.3f}")
print(f"rate if locked in best orientation: {k_locked:.3e} cm3/s")
print(f"silane turn during passage: {turn_angle:.1f} rad")
print(f"mean relative speed: {mean_speed:.0f} m/s")
print(f"passage time r_c/speed: {passage_time*1e12:.2f} ps")
print(f"orbital quantum number at critical b: {orbital_number:.0f}")
print(f"rough contact distance: {contact:.1f} A")
print(f"assumed (low) anion polarizability volume: {alpha_anion:.1f} A^3")
print(f"C6 dispersion: {C6_disp:.0f} eV A^6")
print(f"C6 effective higher polarization, from the three-direction mean: {C6_polar:.0f} eV A^6")
print(f"rate with contact distance: {k_contact:.3e} cm3/s")
print(f"rate with contact and dispersion: {k_disp:.3e} cm3/s")
print(f"rate with contact and both C6 terms: {k_all:.3e} cm3/s")
print(f"that rate / Langevin: {k_all/k_L:.3f}")
print(f"silane pressure: {pressure_torr:.1f} Torr")
print(f"silane density: {silane:.3e} cm^-3")
print(f"capture frequency per SiH3-: {frequency:.3e} s^-1")
print(f"mean time between captures: {1e6/frequency:.3f} us")
print(f"Langevin coefficient for n = 6: {langevin(6):.3e} cm3/s")
print(f"numerical average for n = 6: {k6_numeric:.3e} cm3/s")
print(f"heavy-anion limit: {k_heavy:.3e} cm3/s")
print(f"assumed (low) volume per Si atom: {volume_per_si:.0f} A^3")
print(f"size where contact reaches r_c: n = {size_limit:.1f}")
print(f"mean time at Langevin rates, if every capture reacts, from n = 1 to n = {last}: {growth_time*1e6:.2f} us")
print(f"rough positive-ion density: {positive_ions:.1e} cm^-3")
print(f"rough recombination coefficient: {k_recombination:.1e} cm3/s")
print(f"recombination frequency: {loss:.2e} s^-1")
print(f"reaction probability for growth = loss: {needed_probability:.2e}")
print("tests ok")
```

Printed output:

```
silane polarizability volume: 4.7 A^3
masses of SiH3- and SiH4: 31.109, 32.117 u
reduced mass: 15.802 u = 2.6241e-26 kg
e^2/(4 pi eps0): 14.3996 eV A
C4: 33.84 eV A^4
Langevin coefficient: 1.277e-09 cm3/s = 1.277e-15 m3/s
numerical Maxwell average at 300 K: 1.2772e-09 cm3/s
numerical Maxwell average at 500 K: 1.2772e-09 cm3/s
numerical Maxwell average at 1000 K: 1.2772e-09 cm3/s
gas temperature: 500 K, kT = 0.04309 eV
capture radius r_c at E = kT: 5.294 A
critical b, formula: 7.4866 A
critical b, trajectories: 7.4865 A
cross-section at E = kT: 176.1 A^2
HF/aug-cc-pVDZ polarizability, field: 4.437 A^3
same from charge at 15.88 A: 4.492 A^3
HF energy at r_c, H side: -42.80 meV
HF energy at r_c, face side: -53.35 meV
HF energy at r_c, cube axis: -42.09 meV
HF energy at r_c, weighted mean of these three: -45.68 meV
best orientation / mean energy: 1.168
rate if locked in best orientation: 1.380e-09 cm3/s
silane turn during passage: 9.4 rad
mean relative speed: 818 m/s
passage time r_c/speed: 0.65 ps
orbital quantum number at critical b: 135
rough contact distance: 4.0 A
assumed (low) anion polarizability volume: 8.0 A^3
C6 dispersion: 334 eV A^6
C6 effective higher polarization, from the three-direction mean: 110 eV A^6
rate with contact distance: 1.279e-09 cm3/s
rate with contact and dispersion: 1.467e-09 cm3/s
rate with contact and both C6 terms: 1.514e-09 cm3/s
that rate / Langevin: 1.186
silane pressure: 0.2 Torr
silane density: 3.863e+15 cm^-3
capture frequency per SiH3-: 4.933e+06 s^-1
mean time between captures: 0.203 us
Langevin coefficient for n = 6: 9.719e-10 cm3/s
numerical average for n = 6: 9.719e-10 cm3/s
heavy-anion limit: 8.959e-10 cm3/s
assumed (low) volume per Si atom: 20 A^3
size where contact reaches r_c: n = 7.5
mean time at Langevin rates, if every capture reacts, from n = 1 to n = 7: 1.47 us
rough positive-ion density: 1.0e+10 cm^-3
rough recombination coefficient: 1.0e-07 cm3/s
recombination frequency: 1.00e+03 s^-1
reaction probability for growth = loss: 2.03e-04
tests ok
```
